# Recovering the Bloch transition of a two-valley inversion layer from three Hartree–Fock energies

**Question**

I have a Hartree–Fock model of a two-valley Si MOSFET inversion layer at zero temperature, with a total density of 10¹¹ cm$^{-2}$. The electrons form a sheet of zero thickness at the plane between silicon and a thick oxide. Both valleys have the same isotropic mass $m$, the interaction conserves spin and valley, and a uniform background cancels the average electrostatic energy. The occupied states are filled discs of plane waves, one disc for each occupied combination of spin and valley.

The energies per electron, measured from the edge of the empty subband, are:

| State | Occupied discs | Energy per electron (meV) |
|---|---|---|
| both spins, both valleys | 4 | −4.08 |
| one spin, both valleys | 2 | −5.58 |
| one spin, one valley | 1 | −7.52 |

These values were made for the exercise and are rounded to 0.01 meV. The mass and the dielectric constant that went into them are not given.

Can I get $m$, the dielectric constant of the oxide and the density of the ferromagnetic transition from this table? I was going to put the transition at $r_s = 3\pi/[8(2-\sqrt2)]$, which is 2.01. And how far does the rounding carry into the answers?

---

**Answer**

Yes. Two of the energies fix the two unknowns, and the third tests the model. The threshold you quote belongs to one valley, though. With two equally filled valleys the spin transition lies at twice the density which that threshold gives.

## 1. Energy of one disc

Write the interaction as $C/r$, with $C=e^2/(4\pi\varepsilon_0\kappa)$. A disc of radius $k$ holds the density $n_i=k^2/4\pi$. Its mean kinetic energy is $\hbar^2k^2/4m=\pi\hbar^2n_i/m$ per electron.

Exchange acts within a disc, because the interaction conserves spin and valley. The Fourier transform of $C/r$ in the plane is $2\pi C/q$. The exchange energy per area is therefore

$$
-\frac12\int\!\frac{d^2q}{(2\pi)^2}\,\frac{2\pi C}{q}\,\frac{O(q)}{(2\pi)^2},
$$

where $O(q)$ is the overlap area of two discs of radius $k$ displaced by $q$. With $t=q/2k$,

$$
O=2k^2\left[\arccos t-t\sqrt{1-t^2}\right],\qquad
\int_0^1\!\left[\arccos t-t\sqrt{1-t^2}\right]dt=1-\frac13=\frac23 .
$$

The exchange energy per area is thus $-Ck^3/3\pi^2$. Division by $n_i$ gives $-4Ck/3\pi$ per electron.

Now let $p$ discs share the density $n$ equally, so that $n_i=n/p$ and $k=\sqrt{4\pi n/p}$. The energy per electron is

$$
E_p=\frac{A}{p}-\frac{B}{\sqrt p},\qquad
A=\frac{\pi\hbar^2n}{m},\qquad
B=\frac{8C\sqrt n}{3\sqrt\pi}.
$$

## 2. Inverting the data

For the first and last rows of your table, $E_4=A/4-B/2$ and $E_1=A-B$. Eliminating one unknown at a time gives

$$
A=2(E_1-2E_4),\qquad B=E_1-4E_4 .
$$

Your numbers yield $A$ = 1.28 meV and $B$ = 8.80 meV. The definition of $A$ then gives $m$ = 0.187 electron masses, and that of $B$ gives $\kappa$ = 7.79.

To get the oxide constant, consider a charge $Q$ on the plane between two half-spaces. A radial field $\mathcal E(r)$ has no component normal to the plane at points away from the charge, and its tangential component is continuous there. Gauss's law on a sphere gives $2\pi r^2\varepsilon_0(\kappa_{\rm Si}+\kappa_{\rm ox})\mathcal E=Q$. This is the Coulomb field for

$$
\kappa=\frac{\kappa_{\rm Si}+\kappa_{\rm ox}}2 .
$$

The compiled static dielectric constant of Si is 11.7 at 300 K (Ioffe Institute). Taking this value over into the zero-temperature model is an assumption. It leads to $\kappa_{\rm ox}=2\kappa-\kappa_{\rm Si}$ = 3.87, a parameter of your model oxide.

## 3. Does the third energy agree?

The middle row has not been used yet. Its residual is

$$
R=E_2-\left(\frac A2-\frac B{\sqrt2}\right)
=E_2-\left(1-\frac1{\sqrt2}\right)E_1-(2\sqrt2-2)E_4 .
$$

Let $\eta$ = 0.005 meV be the largest rounding error of one entry. Adding the magnitudes of the three coefficients shows that rounding alone allows $|R|\le 3\eta/\sqrt2$, or 0.0106 meV. The table gives $|R|$ = 0.0025 meV, so the three energies are compatible with the model.

This test has a weak spot. Suppose that all three energies contain the same offset $d$, because the zero was not placed at the subband edge. The residual then changes by $(2-3/\sqrt2)\,d$, in which most of the offset cancels. An offset of 0.0874 meV changes $R$ by no more than the rounding allowance, yet it changes $A$ by $-2d$, which is 14 percent of $A$ in magnitude. The placement of the zero therefore has to be checked separately.

## 4. Where the spins align

Keep the two valleys equally filled and let $\zeta$ be the spin polarisation. Two discs then have density $n(1+\zeta)/4$ each, and two have $n(1-\zeta)/4$. The energy per electron becomes

$$
E(\zeta)=\frac A4(1+\zeta^2)-\frac B4\left[(1+\zeta)^{3/2}+(1-\zeta)^{3/2}\right].
$$

The bracket has the series $2+\frac34\zeta^2+\frac3{64}\zeta^4+\dots$. Every coefficient is positive: the coefficient of $\zeta^{2j}$ is $2\binom{3/2}{2j}$, which for $j\ge1$ contains an even number, $2j-2$, of negative factors. The bracket is thus a strictly convex function of $\zeta^2$, while the kinetic term is linear in $\zeta^2$. Hence $E$ is strictly concave in $\zeta^2$, and its minimum lies at $\zeta=0$ or $\zeta=1$. The transition is a first-order jump between these two ends.

The ends have the energies $E_4$ and $E_2$. Their difference factorises:

$$
E_2-E_4=\left(\frac1{\sqrt2}-\frac12\right)\left[\left(\frac1{\sqrt2}+\frac12\right)A-B\right].
$$

The polarised state is lower when $B/A>1/\sqrt2+1/2$. Since $A\propto n$ and $B\propto\sqrt n$, the ratio $B/A$ varies as $n^{-1/2}$. Writing $s=B/A$ for the ratio at your density $n$, the transition density is

$$
n_c=n\left(\frac{s}{1/\sqrt2+1/2}\right)^2 .
$$

Your data give $s$ = 6.88 and $n_c$ = 3.24 × 10¹² cm$^{-2}$. The layer is polarised below $n_c$, in line with $E_2<E_4$ in your table.

To compare with your threshold, define $r_s$ by $\pi r_s^2a^2n=1$, where $n$ is the total density and $a=\hbar^2/(mC)$. Then $r_s=(3\pi/8)(B/A)$, and your layer has $r_s$ = 8.10. Equality of $E_p$ and $E_q$ occurs at

$$
r_s=\frac{3\pi}8\left(\frac1{\sqrt p}+\frac1{\sqrt q}\right).
$$

One valley means $p=2$ and $q=1$, which reproduces your 2.01. Two equally filled valleys mean $p=4$ and $q=2$, which gives 1.42. The second threshold is smaller by the factor $\sqrt2$, and density varies as $r_s^{-2}$. Your choice would have put the transition at 1.62 × 10¹² cm$^{-2}$, half of $n_c$.

## 5. How the rounding carries through

Small changes of the data give

$$
\delta A=2\,\delta E_1-4\,\delta E_4,\qquad
\delta B=\delta E_1-4\,\delta E_4 .
$$

With each error bounded by $\eta$, this means $|\delta A|\le6\eta$ and $|\delta B|\le5\eta$. The absolute bounds are similar, but the relative ones are 2.3 percent for $A$ and 0.28 percent for $B$. The mass suffers because $E_1$ and $2E_4$ nearly cancel, leaving 0.64 meV. The dielectric constant comes from the larger quantity $B$.

The errors of $A$ and $B$ are not independent, since both come from the same two energies. For their ratio,

$$
\frac{\delta s}{s}=\frac{\delta B}{B}-\frac{\delta A}{A}
=\left(\frac1B-\frac2A\right)\delta E_1+\left(\frac4A-\frac4B\right)\delta E_4 .
$$

Here $B>A$, so the first coefficient is negative and the second positive. The worst case has errors of opposite sign:

$$
\left|\frac{\delta s}{s}\right|\le\eta\left(\frac6A-\frac5B\right).
$$

The two relative bounds are subtracted, not added. The result is 2.1 percent for $s$ and $r_s$. As $n_c\propto s^2$, its first-order bound is twice that, 4.1 percent.

The full intervals need no linearisation. $A$ and $B$ are linear in the data, so $m\propto1/A$ and $\kappa\propto1/B$ take their extremes at the ends of the ranges of $A$ and $B$. For the ratio, put $\tau=E_1/E_4$, so that

$$
s=\frac{4-\tau}{2(2-\tau)}=\frac12+\frac1{2-\tau}.
$$

This increases with $\tau$ for $\tau<2$, a condition that holds throughout the rounding range. The largest $s$ therefore comes from the largest $|E_1|$ with the smallest $|E_4|$, and the smallest $s$ from the opposite choice.

| Quantity | Inferred | Lowest | Highest |
|---|---|---|---|
| $m$ (electron masses) | 0.187 | 0.183 | 0.192 |
| $\kappa$ | 7.79 | 7.76 | 7.81 |
| $\kappa_{\rm ox}$ | 3.87 | 3.83 | 3.91 |
| $r_s$ at your density | 8.10 | 7.94 | 8.27 |
| $n_c$ (cm$^{-2}$) | 3.24 × 10¹² | 3.11 × 10¹² | 3.38 × 10¹² |

These ranges contain the rounding of $E_1$ and $E_4$, with $n$ and $\kappa_{\rm Si}$ held fixed. An error $\delta\kappa_{\rm Si}$ would add $-\delta\kappa_{\rm Si}$ to $\kappa_{\rm ox}$.

An error in the density acts differently. At fixed energies, $A$, $B$ and hence $s$ do not change. The definitions then give $m\propto n$, $\kappa\propto\sqrt n$ and $n_c\propto n$. A relative density error passes in full to the mass and to the transition density, and to first order by half to $\kappa$. The value of $r_s$ is untouched.

## 6. The condition on the valleys

The value of $n_c$ rests on equal valley populations. If electrons may also move between valleys, a state with three equally filled discs competes. It has both spins in one valley and one spin in the other, so $\zeta=1/3$. It matches the unpolarised state at $B/A=1/\sqrt3+1/2$, which your data place at 4.07 × 10¹² cm$^{-2}$.

That density is higher than $n_c$. On lowering the density with free valley transfer, the unpolarised state has thus already lost to the three-disc state before $n_c$ is reached. The direct jump from $\zeta=0$ to $\zeta=1$ at $n_c$ is the result for valleys held equally filled.